# Pitch-Dependent Best Focus from Spherical Aberration in Three-Beam Gratings: verification in Python

```python
"""Best focus of a coherent three-beam grating image with spherical aberration.

Result under test: a lens path error A*rho^4 moves paraxial best focus to
    z_b = 2*A*wavelength^2 / (NA^4 * pitch^2),
where rho = sin(theta)/NA is the pupil radius and z is positive away from the
lens. Field phase is exp(+i*k*path), k = 2*pi/wavelength. Lengths are in nm.
NILS is the normalised image log-slope at the nominal edge x = pitch/4, for
line width pitch/2. The mask is a thin binary grating of equal lines and spaces.
"""
import itertools
import numpy as np
from scipy.optimize import minimize_scalar

wavelength = 248.0
NA = 0.60
A_waves = 0.05
A = A_waves * wavelength
pitches = np.array([440.0, 600.0, 900.0])
k = 2 * np.pi / wavelength

# Diffraction orders from a sampled mask, one period, opening centred on x = 0
samples = 4096
cell = (np.arange(samples) + 0.5) / samples - 0.5
mask = (np.abs(cell) < 0.25).astype(float)
order = np.arange(-5, 6)
coefficient = np.array([np.mean(mask * np.exp(-2j * np.pi * m * cell))
                        for m in order])


def spherical(strength):
    return lambda rho: strength * rho**4


def beams(z, pitch, wave, exact):
    """Direction sines and complex amplitudes of the orders that pass."""
    sine = order * wavelength / pitch
    keep = np.abs(sine) <= NA
    sine = sine[keep]
    defocus = 1 - np.sqrt(1 - sine**2) if exact else sine**2 / 2
    path = wave(np.abs(sine) / NA) - z * defocus
    return sine, coefficient[keep] * np.exp(1j * k * path)


def field(x, z, pitch, wave, exact=False):
    sine, amp = beams(z, pitch, wave, exact)
    return np.exp(1j * k * np.outer(np.atleast_1d(x), sine)) @ amp


def nils(z, pitch, wave, exact=False, polarization="TE"):
    """Signed edge log-slope, positive when the bright line is at x = 0."""
    sine, amp = beams(z, pitch, wave, exact)
    cosine = np.sqrt(1 - sine**2)
    te = [np.ones_like(sine)]
    tm = [cosine, -sine]
    parts = {"TE": te, "TM": tm, "both": te + tm}[polarization]
    intensity = slope = 0.0
    for part in parts:
        terms = part * amp * np.exp(1j * k * sine * pitch / 4)
        value, derivative = terms.sum(), (1j * k * sine * terms).sum()
        intensity += abs(value)**2
        slope += 2 * (np.conj(value) * derivative).real
    return -(pitch / 2) * slope / intensity


def peak(function, low=-350.0, high=350.0):
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    return found.x


def best_focus(pitch, wave, **options):
    return peak(lambda z: nils(z, pitch, wave, **options))


def law(pitch, strength=A):
    return 2 * strength * wavelength**2 / (NA**4 * pitch**2)


wave = spherical(A)
rho = wavelength / (pitches * NA)
u = rho**2
sine1 = wavelength / pitches
cosine1 = np.sqrt(1 - sine1**2)
assert np.all(rho <= 1) and np.all(3 * rho > 1)
a0 = coefficient[order == 0][0].real
a1 = coefficient[order == 1][0].real
assert abs(a0 - 0.5) < 1e-12 and abs(a1 - 1 / np.pi) < 1e-6
assert np.max(np.abs(coefficient[(order % 2 == 0) & (order != 0)])) < 1e-12

# Paraxial best focus, both signs of the aberration, and the power law
focus = np.array([best_focus(p, wave) for p in pitches])
assert np.allclose(focus, law(pitches), atol=0.01)
negative = np.array([best_focus(p, spherical(-A)) for p in pitches])
assert np.allclose(negative, law(pitches, -A), atol=0.01)
many = np.linspace(420, 1200, 12)
many_focus = [best_focus(p, wave) for p in many]
exponent = np.polyfit(np.log(many), np.log(many_focus), 1)[0]
assert abs(exponent + 2) < 1e-3

# Image formula, focus-independent edge intensity, contrast and revivals
for p, zb in zip(pitches, focus):
    x = np.linspace(0, p, 4001)
    X = np.cos(2 * np.pi * x / p)
    contrast = []
    for z in (zb - 10, zb, zb + 10, zb + 120):
        phase = np.pi * wavelength * (zb - z) / p**2
        image = np.abs(field(x, z, p, wave))**2
        formula = a0**2 + 4*a0*a1*np.cos(phase)*X + 4*a1**2*X**2
        assert np.allclose(image, formula, atol=1e-6)
        assert abs(abs(field(p / 4, z, p, wave)[0])**2 - a0**2) < 1e-10
        assert abs(nils(z, p, wave) - 8 * np.cos(phase)) < 1e-5
        contrast.append((image.max()-image.min())/(image.max()+image.min()))
    assert contrast[1] > max(contrast[0], contrast[2], contrast[3])
    assert abs(nils(zb + p**2 / wavelength, p, wave) + 8) < 1e-5
    assert abs(nils(zb + 2 * p**2 / wavelength, p, wave) - 8) < 1e-5

# A special aberration for which far revivals of two pitches coincide.
# This holds for paraxial defocus only: with exact defocus the 440 nm pitch
# has a strongly negative NILS at the shared plane.
p1, p3 = pitches[0], pitches[2]
A_special = NA**4 * (p3**2 - 4*p1**2) / (wavelength**3 * (p1**-2 - p3**-2))
shared = law(p1, A_special) + 8 * p1**2 / wavelength
for p in (p1, p3):
    assert abs(nils(shared, p, spherical(A_special)) - 8) < 1e-5

# Exact defocus: the field obeys the wave equation, and focus is rescaled
def full_field(x, z, exact):
    return field(x, z, p1, wave, exact)[0] * np.exp(1j * k * z)


def wave_residual(exact, x=37.0, z=80.0, h=1.0):
    centre = full_field(x, z, exact)
    total = (full_field(x+h, z, exact) + full_field(x-h, z, exact)
             + full_field(x, z+h, exact) + full_field(x, z-h, exact))
    return abs((total - 4*centre) / h**2 + k**2*centre) / (k**2*abs(centre))


assert wave_residual(True) < 1e-3 < wave_residual(False)
exact_focus = np.array([best_focus(p, wave, exact=True) for p in pitches])
assert np.allclose(exact_focus, law(pitches) * (1 + cosine1) / 2, atol=0.01)
exact_many = [best_focus(p, wave, exact=True) for p in many]
exact_exponent = np.polyfit(np.log(many), np.log(exact_many), 1)[0]

# Balanced Zernike spherical term with the same fourth-power content
balanced = lambda r: A / 6 * (6 * r**4 - 6 * r**2 + 1)
balanced_focus = np.array([best_focus(p, balanced) for p in pitches])
assert np.allclose(balanced_focus, law(pitches) - 2*A/NA**2, atol=0.01)
area = (np.arange(20000) + 0.5) / 20000
residual = area**2 - np.polyval(np.polyfit(area, area**2, 1), area)
rms_waves = A_waves * np.sqrt(np.mean(residual**2))
assert abs(rms_waves - A_waves / (6 * np.sqrt(5))) < 1e-7

# Focus windows for a 10 percent loss of NILS
fraction = 0.9
phase_limit = np.arccos(fraction)
half_width = wavelength * phase_limit / (np.pi * sine1**2)
for p, zb, width in zip(pitches, focus, half_width):
    for side in (-1, 1):
        assert abs(nils(zb + side*width, p, wave) - 8*fraction) < 1e-3
common_low = np.max(focus - half_width)
common_high = np.min(focus + half_width)

# Best compromise plane: direct search against the pairwise formula
pair_factor = max(a * b * abs(a - b) / (a + b)
                  for a, b in itertools.combinations(u, 2))
A_limit = phase_limit / (k * pair_factor)


def compromise(strength):
    worst = lambda z: min(nils(z, p, spherical(strength)) for p in pitches)
    plane = peak(worst, 0.0, 6 * strength)
    return plane, worst(plane)


for strength in (A, 5 * A, A_limit):
    predicted = 8 * np.cos(k * strength * pair_factor)
    assert abs(compromise(strength)[1] - predicted) < 1e-4
plane, worst_nils = compromise(A)
worst_phase = k * A * pair_factor
dense_at_loose = nils(focus[2], p1, wave)

# Neglected effect: finite source, best focus of the edge slope
def source_focus(pitch, sigma):
    axis = np.linspace(-1, 1, 81)
    sx, sy = np.meshgrid(axis, axis)
    disc = sx**2 + sy**2 <= 1
    sx, sy = sigma * sx[disc], sigma * sy[disc]
    zero = sx**2 + sy**2
    first = (sx + wavelength / (pitch * NA))**2 + sy**2
    zero, first = zero[first <= 1], first[first <= 1]

    def slope(z):
        path = A * (first**2 - zero**2) - z * NA**2 / 2 * (first - zero)
        return np.mean(np.cos(k * path))
    return peak(slope)


sigma = 0.3
assert np.all(3 * rho - sigma > 1)
tiny_source = np.array([source_focus(p, 0.01) for p in pitches])
assert np.allclose(tiny_source, focus, atol=0.1)
wide_source = np.array([source_focus(p, sigma) for p in pitches])

# Neglected effect: one degree of extra phase on the first orders
degree_path = np.deg2rad(1.0) / k
tilted = lambda r: A * r**4 + degree_path * (r > 0)
mask_shift = np.array([best_focus(p, tilted) for p in pitches]) - focus
assert np.allclose(mask_shift, 2 * degree_path / sine1**2, atol=0.01)

# Neglected effect: sixth-power aberration
B_waves = 0.01
B = B_waves * wavelength
sixth = lambda r: A * r**4 + B * r**6
sixth_shift = np.array([best_focus(p, sixth) for p in pitches]) - focus
assert np.allclose(sixth_shift, 2 * B * rho**4 / NA**2, atol=0.01)

# Neglected effect: refraction on the way to the middle of the resist
resist_thickness, resist_index = 400.0, 1.7
resist_path = resist_index * resist_thickness / 2 * (
    1 - np.sqrt(1 - (sine1 / resist_index)**2))
air_depth = resist_path / (1 - cosine1)

# Neglected effect: polarization changes the slope, not the best focus
for p, zb in zip(pitches, focus):
    for state in ("TM", "both"):
        assert abs(best_focus(p, wave, polarization=state) - zb) < 0.01
unpolarized = [nils(zb, p, wave, polarization="both")
               for p, zb in zip(pitches, focus)]


def row(label, values, digits=2):
    print(label + ": " + ", ".join(f"{v:.{digits}f}" for v in values))


print(f"wavelength: {wavelength:.0f} nm; NA: {NA:.2f}")
print(f"A: {A_waves:.2f} waves = {A:.2f} nm")
print(f"rms of A term after refocus: {rms_waves:.5f} waves")
print(f"pitch range: {wavelength/NA:.1f} to {3*wavelength/NA:.1f} nm")
print("Lists follow these pitches; defocus is paraxial unless marked exact")
row("pitch (nm)", pitches, 0)
row("pupil radius rho", rho, 4)
row("sin(theta)", sine1, 4)
row("best focus, formula (nm)", law(pitches))
row("best focus, simulated (nm)", focus)
print(f"spread of best focus: {np.ptp(focus):.2f} nm")
print(f"simulated power of pitch, paraxial: {exponent:.4f}")
print(f"NILS of 440 nm pitch at its best focus: {nils(focus[0],p1,wave):.4f}")
print(f"NILS of 440 nm pitch at 900 nm best focus: {dense_at_loose:.4f}")
row("revival distance (nm)", 2 * pitches**2 / wavelength, 0)
print(f"A for paraxial shared revival, 440 and 900: {A_special/wavelength:.4f} waves")
print(f"paraxial shared revival plane: {shared:.1f} nm")
print(f"phase limit for 10% NILS loss: {phase_limit:.4f} rad")
row("window half-width (nm)", half_width, 1)
row("window lower end (nm)", focus - half_width, 1)
row("window upper end (nm)", focus + half_width, 1)
print(f"common window: {common_low:.1f} to {common_high:.1f} nm")
print(f"largest pair factor: {pair_factor:.4f}")
print(f"compromise plane: {plane:.2f} nm")
print(f"worst phase there: {worst_phase:.4f} rad")
print(f"worst NILS there: {worst_nils:.4f}")
print(f"A limit, 10% loss: {A_limit:.1f} nm = {A_limit/wavelength:.3f} waves")
row("balanced Zernike best focus (nm)", balanced_focus)
print(f"common Zernike offset: {-2*A/NA**2:.2f} nm")
print("Neglected effects")
row("exact-defocus factor", (1 + cosine1) / 2, 4)
row("exact-defocus best focus (nm)", exact_focus)
print(f"exact-defocus spread: {np.ptp(exact_focus):.2f} nm")
print(f"fitted power of pitch, exact defocus: {exact_exponent:.3f}")
print(f"source radius: {sigma:.1f} of pupil radius")
row("finite-source peak-slope focus (nm)", wide_source)
print(f"finite-source peak-slope spread: {np.ptp(wide_source):.2f} nm")
row("shift per degree of first-order phase (nm)", mask_shift)
print(f"sixth-power coefficient: {B_waves:.2f} waves")
row("sixth-power shift (nm)", sixth_shift)
print(f"resist: {resist_thickness:.0f} nm thick, index {resist_index:.1f}")
row("air-equivalent mid-resist depth, exact defocus (nm)", air_depth)
print(f"its spread over pitch: {np.ptp(air_depth):.2f} nm")
row("unpolarized NILS at best focus, in air", unpolarized, 3)
print("all assertions hold")
```

Output:

```
wavelength: 248 nm; NA: 0.60
A: 0.05 waves = 12.40 nm
rms of A term after refocus: 0.00373 waves
pitch range: 413.3 to 1240.0 nm
Lists follow these pitches; defocus is paraxial unless marked exact
pitch (nm): 440, 600, 900
pupil radius rho: 0.9394, 0.6889, 0.4593
sin(theta): 0.5636, 0.4133, 0.2756
best focus, formula (nm): 60.79, 32.69, 14.53
best focus, simulated (nm): 60.79, 32.69, 14.53
spread of best focus: 46.26 nm
simulated power of pitch, paraxial: -2.0000
NILS of 440 nm pitch at its best focus: 8.0000
NILS of 440 nm pitch at 900 nm best focus: 7.8618
revival distance (nm): 1561, 2903, 6532
A for paraxial shared revival, 440 and 900: 0.3103 waves
paraxial shared revival plane: 6622.4 nm
phase limit for 10% NILS loss: 0.4510 rad
window half-width (nm): 112.1, 208.4, 468.9
window lower end (nm): -51.3, -175.7, -454.4
window upper end (nm): 172.9, 241.1, 483.4
common window: -51.3 to 172.9 nm
largest pair factor: 0.1259
compromise plane: 50.97 nm
worst phase there: 0.0395 rad
worst NILS there: 7.9937
A limit, 10% loss: 141.4 nm = 0.570 waves
balanced Zernike best focus (nm): -8.10, -36.20, -54.36
common Zernike offset: -68.89 nm
Neglected effects
exact-defocus factor: 0.9130, 0.9553, 0.9806
exact-defocus best focus (nm): 55.50, 31.23, 14.25
exact-defocus spread: 41.25 nm
fitted power of pitch, exact defocus: -1.922
source radius: 0.3 of pupil radius
finite-source peak-slope focus (nm): 57.67, 49.62, 30.02
finite-source peak-slope spread: 27.65 nm
shift per degree of first-order phase (nm): 4.34, 8.06, 18.15
sixth-power coefficient: 0.01 waves
sixth-power shift (nm): 10.73, 3.10, 0.61
resist: 400 nm thick, index 1.7
air-equivalent mid-resist depth, exact defocus (nm): 110.54, 114.10, 116.14
its spread over pitch: 5.60 nm
unpolarized NILS at best focus, in air: 5.808, 6.713, 7.390
all assertions hold
```
